**Real two-band blocks for holes in a [001] quantum well**

The program builds the four-band Luttinger Hamiltonian of a well from angular-momentum matrices and compares it with two separately coded real blocks, labelled + and −. In the blocks, `r` is the heavy–light coupling proportional to k², `s` multiplies d/dz and is proportional to k, and `Vh` and `Vl` are the heavy and light band edges. It asserts that the unitary transformation produces these blocks at a generic angle, that a mirror symmetry labels them, and that reflecting the growth axis exchanges them. It also asserts pairwise degeneracy in a symmetric well, the cubic law for the field splitting at small k, and the same block form for the warped Hamiltonian. The sine basis is compared with the finite-well equation, and the six-band model with its four-band limit. For a 10 nm strained Ge well with rough parameters, the output shows a twofold level at 38.76 meV for k = 0.25 nm⁻¹, and a splitting of 0.79 meV under 0.05 MV/cm. The six-band model gives a field splitting of 0.30 meV along [100] and 0.53 meV along [110], against 0.68 and 0.90 meV in the warped four-band model. Part of this reduction comes from its strain term, which also couples light and split-off states and so lowers the light edge of the well from 80 to 68 meV. With that edge held at 80 meV, the six-band splittings are 0.49 and 0.74 meV, which is 28% and 17% below the four-band values.

## Check in Python

```python
# RESULT UNDER TEST
# The axial four-band (J = 3/2) hole Hamiltonian of a [001] well is split by a
# z-independent unitary U(phi) into two REAL 2x2 operator blocks (sign = +1, -1):
#   [ c(g1+g2)k^2 - c(g1-2g2) d2 + Vh ,  r - sign*s*d                 ]
#   [ r + sign*s*d                    ,  c(g1-g2)k^2 - c(g1+2g2) d2 + Vl ]
# d = d/dz, d2 = d^2/dz^2, c = hbar^2/2m0, r = sqrt3*c*gbar*k^2,
# s = 2*sqrt3*c*g3*k, gbar = (g2+g3)/2; Vh, Vl = heavy and light band edges.
# Even edges make the two blocks degenerate. Hole energies are positive.
# Internal units: eV and nm. Material parameters are rough values for Ge / SiGe.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, eigvalsh, expm
from scipy.optimize import brentq

c = const.hbar**2 / (2 * const.m_e) / const.e * 1e18      # eV nm^2
g1, g2, g3 = 13.4, 4.2, 5.7
gbar, mu = (g2 + g3) / 2, (g3 - g2) / 2
so_gap = 0.29            # split-off energy, eV
width, box = 10.0, 30.0  # well and computation box, nm
barrier = 0.14           # barrier above heavy edge of the well, eV
strain_split = 0.08      # light edge above heavy edge in the well, eV
field_MV_cm = 0.05
field = field_MV_cm * 0.1                                  # eV/nm for charge e
k_small, k_fermi = 0.10, 0.25                              # 1/nm
eps_r = 16.0
barrier_scale = 0.8      # trial reduction of all Luttinger parameters outside
N = 70                   # sine functions

# ---------- envelope basis and quadrature ----------
x, wx = np.polynomial.legendre.leggauss(120)
edges = [-box / 2, -width / 2, width / 2, box / 2]
z = np.concatenate([(b - a) / 2 * x + (a + b) / 2 for a, b in zip(edges, edges[1:])])
wz = np.concatenate([(b - a) / 2 * wx for a, b in zip(edges, edges[1:])])
n = np.arange(1, N + 1)
q = n * np.pi / box
f = np.sqrt(2 / box) * np.sin(np.outer(q, z + box / 2))
df = np.sqrt(2 / box) * q[:, None] * np.cos(np.outer(q, z + box / 2))
inside = np.abs(z) < width / 2


def element(left, weight, right):
    return (left * (wz * weight)) @ right.T


def band_edges(F):
    tilt = F * np.clip(z, -width / 2, width / 2)
    return (np.where(inside, 0.0, barrier) + tilt,
            np.where(inside, strain_split, barrier) + tilt)


# ---------- four-band Hamiltonian from angular-momentum matrices ----------
Jz = np.diag([1.5, 0.5, -0.5, -1.5]).astype(complex)
Jplus = np.diag([np.sqrt(3), 2, np.sqrt(3)], 1).astype(complex)
Jx, Jy = (Jplus + Jplus.T) / 2, (Jplus - Jplus.T) / 2j


def sym(a, b):
    return (a @ b + b @ a) / 2


def warped(k, phi, kz):
    kx, ky = k * np.cos(phi), k * np.sin(phi)
    return c * ((g1 + 2.5 * g2) * (k * k + kz * kz) * np.eye(4)
                - 2 * g2 * (kx**2 * Jx @ Jx + ky**2 * Jy @ Jy + kz**2 * Jz @ Jz)
                - 4 * g3 * (kx * ky * sym(Jx, Jy) + ky * kz * sym(Jy, Jz)
                            + kz * kx * sym(Jz, Jx)))


def axial(k, phi, kz):
    # average over joint rotations of k and J about z; two angles remove
    # the only anisotropic harmonic, exp(4 i alpha)
    total = np.zeros((4, 4), complex)
    for alpha in (0.0, np.pi / 4):
        D = expm(-1j * alpha * Jz)
        total += D.conj().T @ warped(k, phi + alpha, kz) @ D / 2
    return total


# ---------- six-band Hamiltonian from p orbitals times spin ----------
Lmat = np.zeros((3, 3, 3), complex)
for a, b, d in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    Lmat[a, b, d], Lmat[a, d, b] = -1j, 1j
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]), np.diag([1, -1])]
LS = sum(np.kron(Lmat[i], pauli[i]) for i in range(3))


def sixband(gap):
    def h(k, phi, kz):
        kv = np.array([k * np.cos(phi), k * np.sin(phi), kz])
        orb = 6 * g3 * np.outer(kv, kv)
        orb += np.diag((g1 - 2 * g2) * (kv @ kv) + 6 * (g2 - g3) * kv**2)
        return c * np.kron(orb, np.eye(2)) + gap / 3 * (np.eye(6) - LS)
    return h


def well_matrix(h, k, phi, F, scale=None):
    # kz -> -i d/dz with symmetrised products when parameters depend on z
    g = np.ones_like(z) if scale is None else np.where(inside, 1.0, scale)
    up, mid, down = h(k, phi, 1.0), h(k, phi, 0.0), h(k, phi, -1.0)
    A1, A2 = (up - down) / 2, (up + down) / 2 - mid
    first = (element(f, g, df) - element(df, g, f)) / 2
    H = (np.kron(mid, element(f, g, f)) - 1j * np.kron(A1, first)
         + np.kron(A2, element(df, g, df)))
    Vh, Vl = band_edges(F)
    if len(mid) == 4:
        H = H + np.kron(np.diag([1, 0, 0, 1]), element(f, Vh, f))
        H = H + np.kron(np.diag([0, 1, 1, 0]), element(f, Vl, f))
    else:
        Lz2 = np.kron(np.diag([1, 1, 0]), np.eye(2))
        H = H + np.kron(np.eye(6), element(f, (Vh + Vl) / 2, f))
        H = H - 1.5 * np.kron(Lz2 - 2 / 3 * np.eye(6), element(f, Vl - Vh, f))
    return H


def levels(h, k, phi, F, count=6, scale=None):
    return eigvalsh(well_matrix(h, k, phi, F, scale), subset_by_index=[0, count - 1])


# ---------- derived real blocks, analytic derivative matrices ----------
nn, mm = np.meshgrid(n, n)                                 # mm row, nn column
odd = (mm + nn) % 2 == 1
deriv = np.where(odd, 4.0 * mm * nn / (box * np.where(odd, mm**2 - nn**2, 1)), 0.0)


def block(sign, k, F, geff=gbar, size=N):
    Vh, Vl = band_edges(F)
    one = np.eye(N)
    r, s = np.sqrt(3) * c * geff * k**2, 2 * np.sqrt(3) * c * g3 * k
    hh = c * ((g1 + g2) * k**2 * one + (g1 - 2 * g2) * np.diag(q**2)) + element(f, Vh, f)
    ll = c * ((g1 - g2) * k**2 * one + (g1 + 2 * g2) * np.diag(q**2)) + element(f, Vl, f)
    hl, lh = r * one - sign * s * deriv, r * one + sign * s * deriv
    t = slice(0, size)
    return np.block([[hh[t, t], hl[t, t]], [lh[t, t], ll[t, t]]])


def lowest(sign, k, F, **kw):
    return eigvalsh(block(sign, k, F, **kw), subset_by_index=[0, 0])[0]


def unitary(phi, beta=0.0):
    B = np.array([[1, 0, 1, 0], [0, 1j, 0, -1j],
                  [0, -1, 0, -1], [-1j, 0, 1j, 0]]) / np.sqrt(2)
    phase = np.exp(-1j * phi * np.diag(Jz).real + 0.5j * beta * np.array([1, 1, -1, -1]))
    return phase[:, None] * B


def join(a, b):
    zero = np.zeros_like(a)
    return np.block([[a, zero], [zero, b]])


# TEST: unitary, and full operator identity at a generic angle with a field
phi0 = 0.37
U = unitary(phi0)
assert np.allclose(U.conj().T @ U, np.eye(4), atol=1e-13)
UU = np.kron(U, np.eye(N))
transformed = UU.conj().T @ well_matrix(axial, k_fermi, phi0, field) @ UU
target = join(block(1, k_fermi, field), block(-1, k_fermi, field))
identity_error = np.abs(transformed - target).max()
assert identity_error < 1e-9

# TEST: mirror containing k and z commutes with H and labels the blocks
mirror = expm(-1j * np.pi * (-np.sin(phi0) * Jx + np.cos(phi0) * Jy))
Hbulk = axial(0.3, phi0, 0.5)
assert np.abs(mirror @ Hbulk - Hbulk @ mirror).max() < 1e-12
assert np.allclose(U.conj().T @ mirror @ U, np.diag([1j, 1j, -1j, -1j]), atol=1e-12)

# TEST: axial Hamiltonian is a rotated copy of itself; the warped one is not
Drot = expm(-1j * phi0 * Jz)
assert np.allclose(Drot @ axial(0.3, 0, 0.5) @ Drot.conj().T, Hbulk, atol=1e-12)
assert np.abs(Drot @ warped(0.3, 0, 0.5) @ Drot.conj().T
              - warped(0.3, phi0, 0.5)).max() > 1e-4

# TEST: symmetric well is pairwise degenerate; a field lifts the degeneracy
sym4 = levels(axial, k_fermi, phi0, 0.0)
pair_gap = np.abs(sym4[1::2] - sym4[::2]).max()
assert pair_gap < 1e-9
tilt4 = levels(axial, k_fermi, phi0, field)
assert tilt4[1] - tilt4[0] > 1e-5

# TEST: reflection exchanges blocks, so reversing the field does the same
parity = np.kron(np.eye(2), np.diag((-1.0) ** (n + 1)))
assert np.abs(parity @ block(1, k_fermi, field) @ parity
              - block(-1, k_fermi, -field)).max() < 1e-9

# TEST: warped Hamiltonian also splits at a generic angle
gcomplex = gbar - mu * np.exp(4j * phi0)
UW = np.kron(unitary(phi0, np.angle(gcomplex)), np.eye(N))
tw = UW.conj().T @ well_matrix(warped, k_fermi, phi0, field) @ UW
warp_target = join(block(1, k_fermi, field, geff=abs(gcomplex)),
                   block(-1, k_fermi, field, geff=abs(gcomplex)))
assert np.abs(tw - warp_target).max() < 1e-9

# TEST: sine basis against the finite-well matching condition at k = 0
inv_mass = g1 - 2 * g2


def matching(E):
    qz, kap = np.sqrt(E / (c * inv_mass)), np.sqrt((barrier - E) / (c * inv_mass))
    return qz * np.sin(qz * width / 2) - kap * np.cos(qz * width / 2)


E_match = brentq(matching, 1e-7, c * inv_mass * (np.pi / width) ** 2)
E_sym0 = lowest(1, 0.0, 0.0)
assert abs(E_match - E_sym0) < 2e-5     # truncation of the sine series
basis_change = abs(lowest(1, k_fermi, field) - lowest(1, k_fermi, field, size=50))
assert basis_change < 2e-5

# TEST: leading cubic splitting from second-order perturbation theory
Vh_t, Vl_t = band_edges(field)
Eh, Ch = eigh(c * inv_mass * np.diag(q**2) + element(f, Vh_t, f))
El, Cl = eigh(c * (g1 + 2 * g2) * np.diag(q**2) + element(f, Vl_t, f))
h0 = Ch[:, 0]
pert_sum = np.sum((Cl.T @ h0) * (Cl.T @ (deriv @ h0)) / (El - Eh[0]))
cubic = -4 * (np.sqrt(3) * c * gbar) * (2 * np.sqrt(3) * c * g3) * pert_sum  # eV nm^3
k_test = 0.005
direct = lowest(1, k_test, field) - lowest(-1, k_test, field)
assert abs(direct / (cubic * k_test**3) - 1) < 0.01

# TEST: six-band model tends to the four-band one for a huge split-off gap
far = levels(sixband(1e4), k_fermi, phi0, field, 2)
near = levels(warped, k_fermi, phi0, field, 2)
assert np.abs(far - near).max() < 1e-5

# ---------- worked example ----------
def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


meV = 1e3
print("Rough Ge parameters g1, g2, g3:", g1, g2, g3)
show("gbar", gbar, "(no unit)")
show("hbar^2/2m0", c * meV, "meV nm^2", 2)
show("well width", width, "nm", 1)
show("barrier above heavy edge", barrier * meV, "meV", 1)
show("light edge above heavy edge in well", strain_split * meV, "meV", 1)
show("field", field_MV_cm, "MV/cm")
show("potential drop across well", field * width * meV, "meV", 1)
show("k_F", k_fermi, "1/nm", 2)
density = k_fermi**2 / (2 * np.pi)
show("hole density k_F^2/2pi", density * 100, "1e12 cm^-2")
show("r at k_F", np.sqrt(3) * c * gbar * k_fermi**2 * meV, "meV", 2)
show("s at k_F", 2 * np.sqrt(3) * c * g3 * k_fermi * meV, "meV nm", 2)
print(f"operator identity, largest error: {identity_error:.1e} eV")
print(f"symmetric well, largest pair gap: {pair_gap:.1e} eV")
print(f"basis change 50 to 70 functions: {basis_change * meV:.1e} meV")
show("finite-well equation, HH1 at k=0", E_match * meV, "meV")
heavy0 = eigvalsh(c * inv_mass * np.diag(q**2) + element(f, band_edges(0)[0], f))
light0 = eigvalsh(c * (g1 + 2 * g2) * np.diag(q**2) + element(f, band_edges(0)[1], f))
show("symmetric HH1 at k=0", heavy0[0] * meV, "meV")
show("symmetric HH2 at k=0", heavy0[1] * meV, "meV")
show("symmetric LH1 at k=0", light0[0] * meV, "meV")
for k in (k_small, k_fermi):
    for sign, name in ((1, "+"), (-1, "-")):
        show(f"symmetric E{name} at k={k}", lowest(sign, k, 0.0) * meV, "meV")
show("tilted HH1 at k=0", lowest(1, 0.0, field) * meV, "meV")
for k in (k_small, k_fermi):
    ep, em = lowest(1, k, field), lowest(-1, k, field)
    show(f"tilted E+ at k={k}", ep * meV, "meV")
    show(f"tilted E- at k={k}", em * meV, "meV")
    show(f"E+ - E- at k={k}", (ep - em) * meV, "meV", 4)
    show(f"cubic law at k={k}", cubic * k**3 * meV, "meV", 4)
show("cubic coefficient", cubic * meV, "meV nm^3", 2)
for sign, name in ((1, "+"), (-1, "-")):
    vec = eigh(block(sign, k_fermi, field), subset_by_index=[0, 0])[1][:, 0]
    show(f"light weight, tilted block {name} at k_F", np.sum(vec[N:] ** 2), "(fraction)")

print("Neglected effects at k_F: symmetric E, tilted splitting size")
cases = (("axial four-band", axial, 0.0, None),
         ("warped four-band [100]", warped, 0.0, None),
         ("warped four-band [110]", warped, np.pi / 4, None),
         ("six-band [100]", sixband(so_gap), 0.0, None),
         ("six-band [110]", sixband(so_gap), np.pi / 4, None),
         ("axial, barrier parameters x0.8", axial, 0.0, barrier_scale))
for name, h, phi, scale in cases:
    e0 = levels(h, k_fermi, phi, 0.0, 2, scale)
    e1 = levels(h, k_fermi, phi, field, 2, scale)
    print(f"{name}: {e0[0] * meV:.2f} meV, {(e1[1] - e1[0]) * meV:.3f} meV")
show("split-off gap used (rough)", so_gap * meV, "meV", 0)
hartree = const.e * density * 1e18 * width * 1e-9 / (8 * const.epsilon_0 * eps_r)
show("hole-charge potential e p w/(8 eps), eps_r=16", hartree * meV, "meV", 1)
# pessimistic escape: field continues in barrier, light mass, highest occupied state
top = max(lowest(1, k_fermi, field), lowest(-1, k_fermi, field))
height = barrier - field * width / 2 - top
assert height > 0
action = 4 / 3 * np.sqrt(height / (c * (g1 + 2 * g2))) * height / field
attempt = c * (g1 + 2 * g2) * (np.pi / width) / width
show("escape barrier height at k_F", height * meV, "meV", 1)
show("escape exponent, light mass", action, "(no unit)", 2)
print(f"escape broadening, strong overestimate: {attempt * np.exp(-action) * meV:.1e} meV")
for T in (4, 300):
    show(f"kT at {T} K", const.k * T / const.e * meV, "meV", 2)
print("ALL CHECKS PASSED")
```

Printed output:

```
Rough Ge parameters g1, g2, g3: 13.4 4.2 5.7
gbar: 4.950 (no unit)
hbar^2/2m0: 38.10 meV nm^2
well width: 10.0 nm
barrier above heavy edge: 140.0 meV
light edge above heavy edge in well: 80.0 meV
field: 0.050 MV/cm
potential drop across well: 50.0 meV
k_F: 0.25 1/nm
hole density k_F^2/2pi: 0.995 1e12 cm^-2
r at k_F: 20.42 meV
s at k_F: 188.07 meV nm
operator identity, largest error: 7.0e-13 eV
symmetric well, largest pair gap: 1.1e-14 eV
basis change 50 to 70 functions: 1.4e-03 meV
finite-well equation, HH1 at k=0: 12.290 meV
symmetric HH1 at k=0: 12.291 meV
symmetric HH2 at k=0: 48.188 meV
symmetric LH1 at k=0: 105.540 meV
symmetric E+ at k=0.1: 17.267 meV
symmetric E- at k=0.1: 17.267 meV
symmetric E+ at k=0.25: 38.762 meV
symmetric E- at k=0.25: 38.762 meV
tilted HH1 at k=0: 8.920 meV
tilted E+ at k=0.1: 13.735 meV
tilted E- at k=0.1: 13.805 meV
E+ - E- at k=0.1: -0.0702 meV
cubic law at k=0.1: -0.0716 meV
tilted E+ at k=0.25: 34.138 meV
tilted E- at k=0.25: 34.930 meV
E+ - E- at k=0.25: -0.7917 meV
cubic law at k=0.25: -1.1183 meV
cubic coefficient: -71.57 meV nm^3
light weight, tilted block + at k_F: 0.112 (fraction)
light weight, tilted block - at k_F: 0.101 (fraction)
Neglected effects at k_F: symmetric E, tilted splitting size
axial four-band: 38.76 meV, 0.792 meV
warped four-band [100]: 39.83 meV, 0.682 meV
warped four-band [110]: 37.55 meV, 0.896 meV
six-band [100]: 38.17 meV, 0.296 meV
six-band [110]: 34.10 meV, 0.530 meV
axial, barrier parameters x0.8: 38.20 meV, 0.588 meV
split-off gap used (rough): 290 meV
hole-charge potential e p w/(8 eps), eps_r=16: 14.1 meV
escape barrier height at k_F: 80.1 meV
escape exponent, light mass: 6.63 (no unit)
escape broadening, strong overestimate: 3.4e-02 meV
kT at 4 K: 0.34 meV
kT at 300 K: 25.85 meV
ALL CHECKS PASSED
```
